# Coulomb-blockade threshold of a granular chain by toppling and kinetic Monte Carlo: a program that tests the result

```python
# Coulomb-blockade threshold of a one-dimensional chain of grains.
# Result under test: with P the inverse capacitance matrix, d the junction
# difference matrix and M = d P d^T, the zero-temperature threshold is the
# largest right-lead voltage V at which some charge state has
# w_j <= M_jj/2 at every junction j (w_j = potential rise across junction j).
# If M has no positive off-diagonal entry and alpha = dw/dV >= 0, the threshold
# does not depend on history, and a toppling algorithm finds it.
# Conductors are ordered: left lead, grains, right lead, gate.
# Left lead and gate are at 0 V. Capacitances in aF, charges in e, energies in eV.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

E_PER_AF = sc.e / 1e-18          # volts produced by one e on one aF
TOL = 1e-13                      # volts, rounding guard for marginal junctions
KB = sc.k / sc.e                 # eV per kelvin
rng = np.random.default_rng(7)


def network(n, c_junction, c_gate, c_second):
    """Mutual capacitances of a uniform chain with second-neighbour terms."""
    k = np.zeros((n + 3, n + 3))
    for a in range(n + 1):
        k[a, a + 1] = c_junction
    for a in range(n):
        k[a, a + 2] = c_second
    k[1:n + 1, n + 2] = c_gate
    return k + k.T


def junction_model(k):
    """Return P (V per e), d, M (V) and alpha for mutual capacitances k."""
    n = len(k) - 3
    c = (np.diag(k.sum(1)) - k)[1:n + 1, 1:n + 1]
    d = np.eye(n + 1, n) - np.eye(n + 1, n, -1)
    p = E_PER_AF * np.linalg.inv(c)
    m = d @ p @ d.T
    alpha = d @ np.linalg.solve(c, k[1:n + 1, n + 1])
    alpha[-1] += 1.0
    return p, d, (m + m.T) / 2, alpha


def threshold(w_start, m, alpha):
    """Toppling algorithm; w_start holds the junction rises at V = 0."""
    w, half, v, count = w_start.copy(), m.diagonal() / 2, 0.0, 0
    rising = alpha > 0
    while True:
        fired = np.zeros(len(w), bool)
        while True:
            excess = w - half
            j = excess.argmax()
            if excess[j] < -TOL:
                break
            w -= m[j]
            fired[j] = True
            count += 1
            if fired.all():
                return v, count
        dv = ((half - w)[rising] / alpha[rising]).min()
        v += dv
        w += alpha * dv


def tunnel_rate(gain, kt):
    """Orthodox rate times e R, in volts; gain = energy released in eV."""
    if kt == 0:
        return np.maximum(gain - TOL, 0.0)
    y = np.maximum(gain / kt, -600.0) + 1e-12
    return -kt * y / np.expm1(-y)


def kmc(w, m, kt, events, conductance=1.0, blocks=20):
    """Return current times R (V), its standard error, and absorption flag."""
    nj, half = len(w), m.diagonal() / 2
    gain = np.concatenate([w - half, -w - half])
    shift = np.block([[-m, m], [m, -m]])
    size = events // (blocks + 1)
    draws = rng.random(size * (blocks + 1))
    net, clock = np.zeros(blocks + 1), np.zeros(blocks + 1)
    for step, u in enumerate(draws):
        total = (conductance * tunnel_rate(gain, kt)).cumsum()
        if total[-1] <= 0:
            return 0.0, 0.0, True
        move = total.searchsorted(u * total[-1], side="right")
        b = step // size
        clock[b] += 1.0 / total[-1]
        net[b] += 1.0 if move < nj else -1.0
        gain += shift[move]
    net, clock = net[1:] / nj, clock[1:]          # first block is burn-in
    current = net.sum() / clock.sum()
    error = np.sqrt(blocks) * np.std(net - current * clock) / clock.sum()
    return current, error, False


# Hop energies against field energy minus battery work, on a dense network
n = 4
k = rng.uniform(0.3, 3.0, (n + 3, n + 3))
k = np.triu(k, 1) + np.triu(k, 1).T
p, d, m, alpha = junction_model(k)
lap = np.diag(k.sum(1)) - k
v_right = 0.13


def potentials(charge):
    phi = np.zeros(n + 3)
    phi[n + 1] = v_right
    source = charge * E_PER_AF + k[1:n + 1, n + 1] * v_right
    phi[1:n + 1] = np.linalg.solve(lap[1:n + 1, 1:n + 1], source)
    return phi


def field_energy(phi):
    return 0.25 * np.sum(k * (phi[:, None] - phi[None, :])**2) / E_PER_AF


charge = rng.uniform(-1.5, 1.5, n)
phi_old = potentials(charge)
w = d @ p @ charge + alpha * v_right
assert np.allclose(w, np.diff(phi_old[:n + 2]))
energy_error = 0.0
for j in range(n + 1):
    for sign in (1, -1):
        tunnelled = np.zeros(n + 3)               # charge gained by conductors
        tunnelled[j], tunnelled[j + 1] = sign, -sign
        phi_new = potentials(charge + tunnelled[1:n + 1])
        plate = (lap @ (phi_new - phi_old))[n + 1] / E_PER_AF
        work = v_right * (plate - tunnelled[n + 1])
        direct = field_energy(phi_new) - field_energy(phi_old) - work
        energy_error = max(energy_error, abs(direct + sign * w[j] - m[j, j] / 2))
assert energy_error < 1e-12

# Orthodox rate against the integral over occupied and empty levels
for x in (-2.3, 0.4, 3.1):
    integral = quad(lambda e: 1 / (1 + np.exp(e)) / (1 + np.exp(-e - x)), -45, 45)[0]
    assert abs(integral - tunnel_rate(np.array([x]), 1.0)[0]) < 1e-7

# Parameters of the example: rough typical values for doped In2O3 grains
N, diameter, gap, facet = 12, 20.0, 1.0, 8.0      # grains, nm, nm, nm
eps_barrier, eps_around = 9.0, 4.0
density, mass = 0.3, 0.3                          # nm^-3, electron masses
resistance, temperature = 1e6, 4.0                # ohm, K
CJ = sc.epsilon_0 * eps_barrier * np.pi * facet**2 / 4 / gap * 1e-9 * 1e18
C0 = 4 * np.pi * sc.epsilon_0 * eps_around * diameter / 2 * 1e-9 * 1e18
C2 = 0.05 * CJ

# Monte Carlo current against the stationary master equation, two grains
p, d, m, alpha = junction_model(network(2, CJ, C0, C2))
q, v_test, kt_test, top = np.array([0.21, -0.34]), 0.10, 0.003, 6
states = list(itertools.product(range(-top, top + 1), repeat=2))
index = {s: i for i, s in enumerate(states)}
generator, flow = np.zeros((len(states), len(states))), np.zeros(len(states))
for s, i in index.items():
    w = d @ p @ (q - np.array(s)) + alpha * v_test
    forward = tunnel_rate(w - m.diagonal() / 2, kt_test)
    backward = tunnel_rate(-w - m.diagonal() / 2, kt_test)
    flow[i] = forward[0] - backward[0]
    for j in range(3):
        for sign, rate in ((1, forward[j]), (-1, backward[j])):
            target = tuple(int(x) for x in np.array(s) + sign * d[j])
            if target in index:
                generator[index[target], i] += rate
                generator[i, i] -= rate
generator[0] = 1.0
rhs = np.zeros(len(states))
rhs[0] = 1.0
master_current = flow @ np.linalg.solve(generator, rhs)
mc_current, mc_error, _ = kmc(d @ p @ q + alpha * v_test, m, kt_test, 42000)
assert mc_error < 0.03 * master_current
assert abs(mc_current - master_current) < 5 * mc_error

# Toppling against enumeration of all charge states, three grains
p, d, m, alpha = junction_model(network(3, CJ, C0, C2))
grid = np.array(list(itertools.product(range(-7, 8), repeat=3)))
enum_error = 0.0
for _ in range(20):
    q = rng.uniform(-0.5, 0.5, 3)
    limit = ((m.diagonal() / 2 - (q - grid) @ p @ d.T) / alpha).min(1)
    enum_error = max(enum_error, abs(limit.max() - threshold(d @ p @ q, m, alpha)[0]))
assert enum_error < 1e-8

# On-site limit against the sum of independent uniform variables
p, d, m, alpha = junction_model(network(N, 0.0, C0, 0.0))
onsite = []
for _ in range(200):
    q = rng.uniform(-0.5, 0.5, N)
    steps = np.concatenate([[q[0] + 0.5], np.diff(q)]) % 1.0
    value = threshold(d @ p @ q, m, alpha)[0]
    assert abs(value - steps.sum() * E_PER_AF / C0) < 1e-9
    onsite.append(value * C0 / E_PER_AF)
assert abs(np.mean(onsite) - N / 2) < 5 * np.sqrt(N / 12 / 200)
assert abs(np.var(onsite) / (N / 12) - 1) < 0.5

# Random-offset ensembles with the full matrix
samples, ensembles = 200, {}
for size, second in ((6, C2), (12, C2), (24, C2), (12, 0.0)):
    p, d, m, alpha = junction_model(network(size, CJ, C0, second))
    off = m - np.diag(m.diagonal())
    assert off.max() <= 1e-15 and np.diag(m, 1).max() < 0 and alpha.min() > 0
    assert np.abs(m.sum(1)).max() < 1e-12
    local = np.random.default_rng(100 + size)
    values = np.array([threshold(d @ p @ local.uniform(-0.5, 0.5, size), m, alpha)[0]
                       for _ in range(samples)])
    assert values.max() <= m.trace() / 2 + 1e-9
    ensembles[size, second > 0] = (values.mean(), values.std(ddof=1), m.trace() / 2)

# The example chain: independence of initial charge, and saturated bound
k = network(N, CJ, C0, C2)
p, d, m, alpha = junction_model(k)
half = m.diagonal() / 2
q_example = rng.uniform(-0.5, 0.5, N)
w_example = d @ p @ q_example
v_t, topplings = threshold(w_example, m, alpha)
for _ in range(10):
    start = rng.integers(-3, 4, N)
    assert abs(threshold(d @ p @ (q_example - start), m, alpha)[0] - v_t) < 1e-6
bound = half.sum()
phi_best = np.cumsum(half)[:-1]
q_best = np.linalg.solve(p, phi_best) - k[1:N + 1, N + 1] * bound / E_PER_AF
start = rng.integers(-3, 4, N)
assert abs(threshold(d @ p @ (q_best - start), m, alpha)[0] - bound) < 1e-6

# Threshold from zero-temperature Monte Carlo with unequal resistances
for trial in range(2):
    w0 = w_example if trial == 0 else d @ p @ rng.uniform(-0.5, 0.5, N)
    expected = threshold(w0, m, alpha)[0]
    spread = np.tile(np.exp(rng.normal(0, 1, N + 1)), 2)
    low, high = 0.0, bound
    for _ in range(13):
        middle = (low + high) / 2
        blocked = kmc(w0 + alpha * middle, m, 0.0, 6300, spread)[2]
        low, high = (middle, high) if blocked else (low, middle)
    assert low - 1e-6 <= expected <= high + 1e-6
    if trial == 0:
        bracket = (low, high)

# Size of neglected effects
volume = np.pi * diameter**3 / 6
h2m = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18          # eV nm^2
fermi = h2m * (3 * np.pi**2 * density)**(2 / 3)
level_density = 1.5 * density / fermi * volume                # states per eV
box = 4 * volume**(1 / 3)                                     # 64 grain volumes
axis = np.arange(-28, 29)**2
levels = h2m * (2 * np.pi / box)**2 * (axis[:, None, None] + axis[:, None] + axis)
window = 2 * np.sum((levels > 0.9 * fermi) & (levels < 1.1 * fermi))
assert abs(window / (0.2 * fermi * 64 * level_density) - 1) < 0.04
heat_integral = 2 * quad(lambda x: x / (np.exp(x) + 1), 0, 60)[0]
assert abs(heat_integral - np.pi**2 / 6) < 1e-8
heat = v_t / (N + 1) / 2                                      # eV per grain and hop
hot = np.sqrt(temperature**2 + heat / (heat_integral * level_density * KB**2))
cells = 1000                                  # phase space of two electron-hole pairs
pairs = np.convolve(np.ones(cells + 1), np.ones(cells + 1))[:cells + 1]
assert abs(np.convolve(pairs, pairs)[cells] / cells**3 * 6 - 1) < 0.01
r_quantum = sc.h / sc.e**2
cotunnel = r_quantum / (2 * np.pi * resistance) * 4 / (12 * np.pi)

print(f"grains {N}, diameter {diameter:.0f} nm, gap {gap:.0f} nm, facet {facet:.0f} nm")
print(f"relative permittivity: barrier {eps_barrier:.0f}, surroundings {eps_around:.0f}")
print(f"carrier density {density:.1f} nm^-3, mass {mass:.1f} m_e")
print(f"junction resistance {resistance/1e6:.0f} Mohm, temperature {temperature:.0f} K")
print(f"capacitance: junction {CJ:.3f}, gate {C0:.3f}, second neighbour {C2:.3f} aF")
c = N // 2
print("M, middle row, distance 0 1 2 3:", np.round(1e3 * m[c, c:c + 4], 3), "mV")
print(f"M_jj/2: middle junction {1e3*half[c]:.3f} mV, end junction {1e3*half[0]:.3f} mV")
print("alpha, last four junctions:", np.round(alpha[-4:], 4))
print(f"largest hop-energy error in test {energy_error:.1e} eV")
print(f"two-grain test: bias {1e3*v_test:.0f} mV, kT {1e3*kt_test:.0f} meV")
print(f"  I*R master equation {1e3*master_current:.3f} mV")
print(f"  I*R Monte Carlo {1e3*mc_current:.3f} +- {1e3*mc_error:.3f} mV")
print(f"toppling minus enumeration, largest {enum_error:.1e} V")
print(f"on-site test: mean C0*VT/e {np.mean(onsite):.3f}, variance {np.var(onsite):.3f}")
print("offset charges of the sample:", np.round(q_example[:6], 3), "e")
print("  continued:", np.round(q_example[6:], 3), "e")
print(f"sample threshold {1e3*v_t:.3f} mV after {topplings} topplings")
print(f"sample threshold, T=0 Monte Carlo {1e3*bracket[0]:.3f} to {1e3*bracket[1]:.3f} mV")
print(f"upper bound for any offsets {1e3*bound:.3f} mV")
print(f"ensemble size {samples} samples")
for (size, stray), (mean, std, top_v) in ensembles.items():
    print(f"N={size}, second neighbour {'on' if stray else 'off'}: mean VT "
          f"{1e3*mean:.2f} +- {1e3*std/np.sqrt(samples):.2f} mV, "
          f"std {1e3*std:.2f} mV, bound {1e3*top_v:.2f} mV")
print(f"on-site law, N={N}: mean {1e3*N/2*E_PER_AF/C0:.2f} mV, "
      f"std {1e3*np.sqrt(N/12)*E_PER_AF/C0:.2f} mV")
hartree = sc.physical_constants["Hartree energy in eV"][0]
print(f"mean VT for N=12 in atomic units {ensembles[12, True][0]/hartree:.5f} hartree/e")
print(f"heat per grain and hop {1e3*heat:.2f} meV, grain temperature after it {hot:.1f} K")
print(f"current in nA at 0 K, {temperature:.0f} K, {hot:.1f} K (standard errors in brackets)")
for ratio in (0.8, 0.95, 1.05, 1.3, 2.0):
    row = []
    for t in (0.0, temperature, hot):
        current, error, _ = kmc(w_example + alpha * ratio * v_t, m, KB * t, 14700)
        row.append(f"{1e9*current/resistance:.4f} ({1e9*error/resistance:.4f})")
        if t == 0:
            assert (current == 0) if ratio < 1 else (current > 0)
    print(f"  V/VT={ratio:.2f}, V={1e3*ratio*v_t:.2f} mV:", ", ".join(row))
print(f"Fermi energy {fermi:.3f} eV, inverse density of states (both spins) {1e3/level_density:.3f} meV")
print(f"kT at {temperature:.0f} K {1e3*KB*temperature:.3f} meV, at 300 K {1e3*KB*300:.2f} meV")
print(f"h/e^2 over junction resistance {r_quantum/resistance:.4f}")
print(f"cotunnelling rate over open-hop rate, gain = virtual energy: {cotunnel:.1e}")
print(f"barrier field at the blockade limit {10*half[c]/gap:.3f} MV/cm")
print("tests ok")
```

Running it gives:

```
grains 12, diameter 20 nm, gap 1 nm, facet 8 nm
relative permittivity: barrier 9, surroundings 4
carrier density 0.3 nm^-3, mass 0.3 m_e
junction resistance 1 Mohm, temperature 4 K
capacitance: junction 4.006, gate 4.451, second neighbour 0.200 aF
M, middle row, distance 0 1 2 3: [20.612 -6.802 -2.071 -0.861] mV
M_jj/2: middle junction 10.306 mV, end junction 7.152 mV
alpha, last four junctions: [0.0355 0.0885 0.2163 0.636 ]
largest hop-energy error in test 9.7e-17 eV
two-grain test: bias 100 mV, kT 3 meV
  I*R master equation 25.810 mV
  I*R Monte Carlo 25.814 +- 0.009 mV
toppling minus enumeration, largest 1.4e-17 V
on-site test: mean C0*VT/e 5.997, variance 0.885
offset charges of the sample: [ 0.256  0.113 -0.415  0.134 -0.184  0.47 ] e
  continued: [ 0.047  0.362  0.088 -0.023 -0.437  0.288] e
sample threshold 63.384 mV after 68 topplings
sample threshold, T=0 Monte Carlo 63.377 to 63.393 mV
upper bound for any offsets 126.878 mV
ensemble size 200 samples
N=6, second neighbour on: mean VT 25.68 +- 0.54 mV, std 7.61 mV, bound 65.04 mV
N=12, second neighbour on: mean VT 46.93 +- 0.73 mV, std 10.39 mV, bound 126.88 mV
N=24, second neighbour on: mean VT 94.69 +- 1.13 mV, std 15.98 mV, bound 250.55 mV
N=12, second neighbour off: mean VT 48.25 +- 0.75 mV, std 10.62 mV, bound 130.95 mV
on-site law, N=12: mean 215.99 mV, std 36.00 mV
mean VT for N=12 in atomic units 0.00172 hartree/e
heat per grain and hop 2.44 meV, grain temperature after it 8.6 K
current in nA at 0 K, 4 K, 8.6 K (standard errors in brackets)
  V/VT=0.80, V=50.71 mV: 0.0000 (0.0000), 0.0623 (0.0010), 0.2703 (0.0031)
  V/VT=0.95, V=60.21 mV: 0.0000 (0.0000), 0.3403 (0.0023), 0.5851 (0.0042)
  V/VT=1.05, V=66.55 mV: 0.3600 (0.0022), 0.5727 (0.0039), 0.8359 (0.0048)
  V/VT=1.30, V=82.40 mV: 0.9117 (0.0047), 1.0263 (0.0052), 1.2825 (0.0062)
  V/VT=2.00, V=126.77 mV: 3.1531 (0.0093), 3.1924 (0.0098), 3.3096 (0.0111)
Fermi energy 0.545 eV, inverse density of states (both spins) 0.289 meV
kT at 4 K 0.345 meV, at 300 K 25.85 meV
h/e^2 over junction resistance 0.0258
cotunnelling rate over open-hop rate, gain = virtual energy: 4.4e-04
barrier field at the blockade limit 0.103 MV/cm
tests ok
```
